# Reading the pinhole limit of a thin Co film from pad yields

A barrier film with one uncovered site has a pinhole. The task here is to infer, from counts of closed test pads, how many sites a pad contains and how much nominal thickness each monolayer adds. These two parameters then set the minimum thickness for a required yield.

## Data and task

Co is evaporated in six runs onto square pads of side 1000 nm, with 1000 pads per run. A pad counts as closed if a test finds no bare site on it. The values below are made for this exercise. Thicknesses are rounded to the nearest 0.01 nm.

| Nominal thickness $t$ (nm) | Closed pads $k$ |
|---:|---:|
| 3.30 | 176 |
| 3.40 | 362 |
| 3.50 | 521 |
| 3.60 | 684 |
| 3.70 | 795 |
| 3.80 | 858 |

Nominal thickness means deposited volume per unit area. Find:

1. the nominal thickness $d$ of one monolayer, defined as an average of one deposited atom per site;
2. the number $M$ of independent sites on a pad;
3. the thickness that gives a closed-pad yield of 0.99;
4. the standard errors of these results.

## From random arrivals to yield

The model has four premises:

- Atoms arrive at each site as a Poisson process, independently of the other sites.
- Every atom stays on the site where it lands.
- One atom is enough to cover a site.
- All pads in a run receive the same mean number $m=t/d$ of atoms per site.

The Poisson probability of $n$ arrivals is $e^{-m}m^n/n!$. Setting $n=0$ gives the probability $e^{-m}$ that a site stays bare. A pad is closed when all $M$ sites are covered, so its yield is

$$Y=\left(1-e^{-m}\right)^M .$$

Write $L=\ln(1/Y)$ and $u=L/M$. Solving for the mean number of monolayers gives

$$m=-\ln\left(1-e^{-u}\right)=\ln\frac{M}{L}+\frac{u}{2}-\ln\frac{\sinh(u/2)}{u/2}.$$

The second form follows from $1-e^{-u}=2e^{-u/2}\sinh(u/2)$. Because $\sinh z\ge z$ for $z\ge0$, and $1-e^{-u}\le u$, the correction to the first term is bounded:

$$0\le m-\ln\frac{M}{L}\le\frac{L}{2M}.$$

For $M\gg L$ the pinhole limit is therefore

$$m=\ln\frac{M}{\ln(1/Y)},\qquad t=d\,\ln\frac{M}{\ln(1/Y)} .$$

At fixed site area, $M$ is proportional to pad area. At fixed yield, the required thickness thus grows with the logarithm of the area.

## Turning the yields into a straight line

Define $y=\ln[\ln(1/Y)]$. The pinhole limit becomes

$$y=A-bt,\qquad A=\ln M,\qquad b=\frac1d .$$

The slope gives the monolayer thickness, and the intercept at $t=0$ gives the number of sites. Each run supplies one point, with $Y_i=k_i/N$ and $N=$ 1000.

The points have unequal errors. If pads close independently, $k_i$ is binomial and the variance of $k_i/N$ is $Y_i(1-Y_i)/N$. Since $dy/dY=1/(Y\ln Y)$, first-order propagation gives

$$\sigma_i^2=\frac{1-Y_i}{N\,Y_i(\ln Y_i)^2}.$$

The measured yield is inserted for the true one. This requires $0<k_i<N$, which holds for every run in the table.

| $t$ (nm) | $y$ | $\sigma$ |
|---:|---:|---:|
| 3.30 | 0.552 | 0.039 |
| 3.40 | 0.016 | 0.041 |
| 3.50 | -0.428 | 0.047 |
| 3.60 | -0.968 | 0.057 |
| 3.70 | -1.472 | 0.070 |
| 3.80 | -1.876 | 0.084 |

The error in $y$ grows down the table. A run with few failed pads fixes the failure probability less well on a logarithmic scale, so it must receive less weight.

## Fitting the two parameters

Use weights $w_i=1/\sigma_i^2$ and minimise

$$\chi^2=\sum_i w_i\,(y_i-A+bt_i)^2 .$$

Define the sums

$$W=\sum_i w_i,\quad \bar t=\frac1W\sum_i w_it_i,\quad \bar y=\frac1W\sum_i w_iy_i,\quad S=\sum_i w_i(t_i-\bar t)^2 .$$

Setting the derivative with respect to $A$ to zero gives $A=\bar y+b\bar t$. Substituting this and setting the derivative with respect to $b$ to zero gives

$$b=-\frac{1}{S}\sum_i w_i(t_i-\bar t)\,y_i .$$

For the data, $\bar t=$ 3.47 nm and $\bar y=$ −0.298. The fitted slope parameter is $b=$ 4.94 nm$^{-1}$, and the intercept is $A=$ 16.84. Hence:

- $d=1/b=$ 0.202 nm;
- $M=e^A=$ 2.07 × 10⁷;
- site area $=$ pad area$/M=$ 0.0484 nm$^2$.

The fit gives $\chi^2=$ 1.68. Six points and two fitted parameters leave four degrees of freedom, so the expected value is 4 for Gaussian errors of the stated size. The scatter about the line is below that expectation, and the data give no reason to add a third parameter.

The large-$M$ step can now be checked. Its error in $y$ is at most $L/(2M)$, which is largest for the thinnest film. There the bound is 4.2 × 10⁻⁸, compared with a counting error of 0.039.

## Carrying the counting errors through

Treat the weights as fixed. Then $\bar y$ and $b$ are linear in the data, and their variances are $1/W$ and $1/S$. Their covariance is

$$-\frac{1}{WS}\sum_i w_i^2(t_i-\bar t)\,\sigma_i^2=-\frac{1}{WS}\sum_i w_i(t_i-\bar t)=0 .$$

Since $A=\bar y+b\bar t$, it follows that

$$\sigma_b^2=\frac1S,\qquad \sigma_A^2=\frac1W+\frac{\bar t^{\,2}}{S},\qquad \operatorname{cov}(A,b)=\frac{\bar t}{S}.$$

From $d=1/b$, the first-order error is $\sigma_d=d^2\sigma_b$. This gives $d=$ 0.2024 ± 0.0056 nm.

The intercept has $\sigma_A=$ 0.475. Because $M=e^A$, one standard error in $A$ multiplies or divides $M$ by 1.61. The corresponding interval for $M$ runs from 1.29 × 10⁷ to 3.33 × 10⁷.

The wide interval comes from extrapolation. The data lie near $\bar t$, whereas $A$ is the value of the line at $t=0$. A small slope error is multiplied by the whole distance $\bar t$. The same lever arm ties the two parameters together: their correlation coefficient is

$$\rho=\frac{\bar t}{\sqrt{\bar t^{\,2}+S/W}},$$

which equals 0.9991 here.

## The minimum thickness and its error

For a target yield $Y_*$, write $L_*=\ln(1/Y_*)$. The minimum thickness is

$$t_*=\frac{A-\ln L_*}{b}.$$

With $Y_*=$ 0.99, this gives $t_*=$ 4.34 nm, or 21.4 monolayers.

The errors of $A$ and $b$ must be carried through together. Differentiation gives

$$\delta t_*=\frac{\delta A-t_*\,\delta b}{b}=\frac{\delta\bar y-(t_*-\bar t)\,\delta b}{b},$$

and, since $\bar y$ and $b$ are uncorrelated,

$$\sigma_{t_*}=d\sqrt{\frac1W+\frac{(t_*-\bar t)^2}{S}} .$$

The result is $t_*=$ 4.339 ± 0.024 nm. The lever arm is now $t_*-\bar t$, which is shorter than $\bar t$. The minimum thickness is therefore known to 0.56 percent, although $M$ is known only to within the factor above. Dropping the covariance would give an error of 0.15 nm and hide this result.

Now enlarge the pad area by a factor of 100 at the same target yield. The site number grows by the same factor, so the thickness must increase by

$$\Delta t=d\ln(\text{area ratio}),$$

which is 0.932 nm. The new minimum is 5.271 ± 0.050 nm. Its error is larger because the point lies farther from $\bar t$.

## Errors in the thickness scale

**Rounding.** Let the rounding interval be $r=$ 0.01 nm, with the true thickness uniformly distributed within it and independent between runs. Its variance is $r^2/12$. A thickness error $\delta t_i$ acts on the line like an error $b\,\delta t_i$ in $y_i$, so each $\sigma_i^2$ increases by $b^2r^2/12$.

Each propagated variance has the form $\sum_i g_i^2\sigma_i^2$, with coefficients $g_i$ set by the fit. Rounding therefore multiplies each standard error by at most

$$\sqrt{1+\frac{b^2r^2}{12\,\sigma_{\min}^2}},$$

where $\sigma_{\min}$ is the smallest counting error in the table. For these data the increase is at most 6.4 percent.

**Common offset.** Suppose that every recorded thickness exceeds the true one by $\delta$. The slope is unchanged, but the fitted intercept rises by $b\delta$. The inferred site number is then too large by the factor $e^{\delta/d}$. For an assumed offset of 0.05 nm, this factor is 1.28. The value of $t_*$ remains correct as a reading on the same gauge, while the true thickness is $t_*-\delta$.

**Common scale error.** If recorded thickness is $(1+\epsilon)$ times true thickness, the fitted $d$ is too large by the factor $1+\epsilon$. The intercept, and hence $M$, is unchanged.

## Missed pinholes

The inference so far takes the test to find every bare site. Suppose instead that it finds each bare site independently with probability $\eta$. A site then triggers a failure with probability $\eta e^{-m}$, and for large $M$

$$Y_{\text{test}}=\exp\left(-\eta M e^{-m}\right).$$

The straight line keeps its slope, but its intercept is $\ln(\eta M)$. Pad yields alone cannot separate $\eta$ from $M$. Pads that are truly closed with probability $Y_*$ need the extra thickness

$$\Delta t_\eta=d\ln\frac1\eta .$$

For an assumed $\eta=$ 0.5, this is 0.140 nm, which exceeds the counting error of $t_*$. Counting further pads does not remove this shift, because the yields fix only the product $\eta M$.

## Result

| Quantity | Inferred value | Counting error |
|:---|---:|:---|
| Monolayer thickness $d$ | 0.2024 nm | ± 0.0056 nm |
| Sites per pad $M$ | 2.07 × 10⁷ | factor 1.61 either way |
| Minimum thickness at yield 0.99 | 4.339 nm | ± 0.024 nm |

These values hold for random arrivals without surface migration, a uniform mean dose within each run and a test that finds every bare site.